**Question: orbital moment in an LAPW sphere, and why k and −k cancel in a ferromagnet**

I have collinear spin-polarized LAPW states without spin-orbit coupling. In a muffin-tin sphere a state is stored as coefficients a_lm and b_lm of u_l and its energy derivative. I want all three components of ⟨L⟩ in the sphere. The z component I can guess, but I do not know how to get x and y, or what becomes of the a–b cross terms. Also, my single-k values are clearly not zero, and I am told they cancel "by time reversal" between k and −k. My crystal is a ferromagnet, where time reversal is broken. What relates a_lm(−k) to a_lm(k), is the cancellation exact in a finite basis, and when does it fail?

**Answer**

I use Hartree atomic units, so ħ = 1. The sphere has centre τ and radius R, r is measured from τ, and L = −i r×∇. For one spin, band n and Bloch vector k,

ψ(r) = Σ_lm [a_lm u_l(r) + b_lm u̇_l(r)] Y_lm(r̂), r ≤ R,

with complex Y_lm in the Condon–Shortley phase and any factor i^l absorbed in a and b. Radial brackets mean ⟨f|g⟩ = ∫₀^R f g r² dr.

**Radial functions**

With the spherical part V(r) of the potential for this spin,

h_l = −(1/2r²) d/dr (r² d/dr) + l(l+1)/2r² + V(r),

u_l is the regular solution of (h_l − E)u = 0 at E = E_l. The equation is real, so u is chosen real, with ⟨u|u⟩ = 1 at every E. Differentiating the equation with respect to E gives (h_l − E)u̇ = u, and u̇ is real too. Differentiating the norm gives 2⟨u|u̇⟩ = 0. The third integral is N_l = ⟨u̇|u̇⟩.

The Wronskian W = uu̇′ − u̇u′ at R follows from evaluating ⟨u|h u̇⟩ − ⟨u̇|h u⟩ twice. The radial equations give E⟨u|u̇⟩ + ⟨u|u⟩ − E⟨u̇|u⟩ = 1. The explicit form of h_l, in which the centrifugal and potential terms cancel, gives

−½ ∫₀^R [u (r²u̇′)′ − u̇ (r²u′)′] dr = −½ ∫₀^R [r²(uu̇′ − u̇u′)]′ dr = −½ R² W.

So W = −2/R², which never vanishes.

**Where a and b come from**

Outside the spheres a basis function is Ω^(−1/2) e^{iK·(τ+r)}, with K = k + G and cell volume Ω. The Rayleigh expansion is

e^{iK·r} = 4π Σ_lm i^l j_l(Kr) Y*_lm(K̂) Y_lm(r̂).

Each lm channel is continued inside as α u + β u̇ with equal value and slope at R (j_l′ is the derivative with respect to the argument KR):

α u + β u̇ = j_l, α u′ + β u̇′ = K j_l′.

The first times u̇′ minus the second times u̇ eliminates β; the second times u minus the first times u′ eliminates α:

α_l(K) = (j_l u̇′ − K j_l′ u̇)/W, β_l(K) = (u K j_l′ − u′ j_l)/W.

Both are real and depend on |K| only. Hence

A_lm(K) = 4π Ω^(−1/2) i^l e^{iK·τ} Y*_lm(K̂) α_l(K),

B_lm(K) is the same with β_l, and for an eigenvector c_G normalized over the cell, a_lm = Σ_G c_G A_lm(k+G) and b_lm = Σ_G c_G B_lm(k+G).

**Ladder operators**

L differentiates only with respect to angles. It passes through u and u̇, and it is Hermitian on the unit sphere at each r, so cutting the integral at R produces no surface term. Define L± = L_x ± iL_y, with L₊† = L₋. From [L_x, L_y] = iL_z and its cyclic partners,

[L_z, L±] = iL_y ± i(−iL_x) = ±(L_x ± iL_y) = ±L±,

so L_z L± Y_lm = (m ± 1) L± Y_lm. Since L± commutes with L², the function L±Y_lm is a multiple of Y_{l,m±1}. Its norm comes from

L∓L± = L_x² + L_y² ± i[L_x, L_y] = L² − L_z² ∓ L_z,

whose expectation value in Y_lm is l(l+1) − m² ∓ m. The Condon–Shortley convention takes the multiple real and positive:

L± Y_lm = √(l(l+1) − m(m±1)) Y_{l,m±1}.

I write s_lm = √(l(l+1) − m(m+1)). It vanishes at m = l.

**The sphere moment**

For any angular operator X that conserves l,

⟨X⟩ = Σ_l Σ_{m′m} ⟨Y_lm′|X|Y_lm⟩ [a*_lm′ a_lm ⟨u|u⟩ + (a*_lm′ b_lm + b*_lm′ a_lm)⟨u|u̇⟩ + b*_lm′ b_lm ⟨u̇|u̇⟩].

Because bra and ket have the same l, only radial integrals within one l appear, and ⟨u_l|u̇_l⟩ = 0 removes the cross terms. For L_z the angular element is m δ_{m′m}, and for L₊ it is s_lm δ_{m′,m+1}:

⟨L_z⟩ = Σ_lm m (|a_lm|² + N_l |b_lm|²),

⟨L₊⟩ = Σ_l Σ_{m=−l}^{l−1} s_lm (a*_{l,m+1} a_lm + N_l b*_{l,m+1} b_lm).

Hermiticity makes ⟨L_x⟩ and ⟨L_y⟩ real, and ⟨L₊⟩ = ⟨L_x⟩ + i⟨L_y⟩, so

⟨L_x⟩ = Re⟨L₊⟩, ⟨L_y⟩ = Im⟨L₊⟩.

The moment in the sphere is Σ_k w_k Σ_nσ f_nkσ ⟨L⟩_nkσ with k weights w_k and occupations f, and the orbital magnetic moment is −μ_B times it, because the electron charge is negative. It is the angular momentum about τ carried inside this sphere and contains no interstitial part.

**The symmetry is complex conjugation, not time reversal**

Time reversal for an electron conjugates the wave function and flips the spin. It would turn H↑ into H↓, and a ferromagnet does break it. Without spin-orbit coupling and with collinear spins, however, the two spin equations separate,

H_σ = −½∇² + V_σ(r),

and in spin-density functional theory at the LDA or GGA level V_σ is a real local function. Let C denote conjugation alone, Cψ = ψ*. It leaves the spin alone and commutes with each H_σ, however different V↑ and V↓ are. Conjugating H_σψ = εψ gives H_σψ* = εψ*, and conjugating ψ(r+T) = e^{ik·T}ψ(r) for a lattice vector T shows that ψ* has Bloch vector −k. The spectra at k and −k are equal for each spin, and for a nondegenerate band ψ_{n,−k} = e^{iθ}ψ*_{nk}.

L is −i times a real operator, so C L C = −L, and therefore C L₊ C = −L_x + iL_y = −L₋. This fixes the conjugate of Y_lm. For m > 0, Y_lm = L₊^m Y_l0/(s_l0 s_l1 ⋯ s_{l,m−1}) with Y_l0 real, so Y*_lm = (−1)^m L₋^m Y_l0/(same product). Lowering from −j to −j−1 carries √(l(l+1) − (−j)(−j−1)) = s_lj, so L₋^m Y_l0 is the same product times Y_{l,−m}:

Y*_lm = (−1)^m Y_{l,−m}.

Conjugating this relation extends it to m < 0. Now conjugate the expansion, with real u and u̇, and rename m → −m:

ψ* = Σ_lm (a*_lm u + b*_lm u̇)(−1)^m Y_{l,−m} = Σ_lm (−1)^m (a*_{l,−m} u + b*_{l,−m} u̇) Y_lm.

Since u and u̇ are linearly independent,

a_lm(−k) = e^{iθ} (−1)^m a*_{l,−m}(k), b_lm(−k) = e^{iθ} (−1)^m b*_{l,−m}(k).

If your code keeps i^l outside, a = i^l ã, the factor becomes i^(−l)(−i)^l (−1)^m = (−1)^{l+m}. The moment formulas are unchanged, since the phase is common to all m of one l.

**The same relation in a finite basis**

With Y_lm(−K̂) = (−1)^l Y_lm(K̂), the phase factor of A_lm(−K) is

i^l e^{−iK·τ} (−1)^l Y*_lm(K̂) = (−i)^l e^{−iK·τ} Y*_lm(K̂).

The conjugate of the phase factor of A_{l,−m}(K) is

(−i)^l e^{−iK·τ} Y_{l,−m}(K̂) = (−1)^m (−i)^l e^{−iK·τ} Y*_lm(K̂).

With α_l real and even in K, A_lm(−K) = (−1)^m A*_{l,−m}(K), and likewise for B. By the relabelling just used, the basis function φ_{−K} equals φ*_K in the spheres, as it plainly does outside. The map keeps l, so truncation at l_max respects it, and |k+G| < K_max is mapped onto itself by k → −k, G → −G. For the overlap, O_{−K,−K′} = ∫φ_K φ*_K′ = O*_{KK′}, and the same holds for H, because ½∇φ*·∇φ′ + φ*Vφ′ contains only real operations, including the non-spherical part of V. Conjugating Hc = εOc then shows that c_{−G}(−k) = c*_G(k) is an eigenvector at −k, and

a_lm(−k) = Σ_G c*_G(k) A_lm(−K) = (−1)^m [Σ_G c_G A_{l,−m}(K)]*.

The relation is exact at any K_max, l_max and E_l, provided these are the same at k and −k. Convergence affects the size of the moment at k and not the cancellation.

**The cancellation**

The phase θ drops out of every product a*a. For L_z,

⟨L_z⟩(−k) = Σ_lm m (|a_{l,−m}|² + N_l|b_{l,−m}|²) = Σ_lm (−m)(|a_lm|² + N_l|b_lm|²) = −⟨L_z⟩(k),

where all coefficients on the right belong to k and m was renamed −m. For L₊, take the a term:

a*_{l,m+1}(−k) a_lm(−k) = (−1)^{m+1} a_{l,−m−1} (−1)^m a*_{l,−m} = −a*_{l,−m} a_{l,−m−1}.

Set m′ = −m−1. Then −m = m′+1, the range −l … l−1 maps onto itself, and m(m+1) = (−m′−1)(−m′) = m′(m′+1), so s_lm = s_lm′. The a term at −k is −Σ_{m′} s_lm′ a*_{l,m′+1} a_lm′. The b term goes the same way with the same N_l, and

⟨L₊⟩(−k) = −⟨L₊⟩(k).

All three components reverse, separately for each l, sphere, spin and band. If the occupation depends on the energy only, then f_{n,−k} = f_{nk}, and with w_{−k} = w_k every pair sums to zero. Physically, ψ and ψ* have the same density and opposite current density, so the circulation one carries around the nucleus is undone by the other. A k set reduced by identifying k with −k holds one member of each pair, and summing ⟨L⟩ over it with doubled weights generally leaves a spurious moment, unless another symmetry, such as inversion about τ, removes it.

With local orbitals a third real radial function joins u and u̇. The bracket becomes Σ_{pq} S_pq d*_{p,m+1} d_{q,m}, with coefficients d_p and a real symmetric overlap S that has cross terms. The substitution turns d*_{p,m+1}d_{q,m} into −d*_{q,m′+1}d_{p,m′}, and S_pq = S_qp gives the same sign reversal, provided the local orbitals include all m of their l.

**Degenerate bands and special points**

In a degenerate set at k, the conjugates span the eigenspace at −k, and a diagonalizer returns some unitary mixture U of them. Let Λ_ij = ⟨ψ_i|L_γ|ψ_j⟩ over the sphere for a Cartesian component γ. From C L C = −L, ⟨ψ*_i|L_γ|ψ*_j⟩ = −Λ*_ij. The sum over the set at −k is Tr(U†(−Λ*)U) = −(Tr Λ)* = −Tr Λ, since Λ is Hermitian. Equal occupation of all members is needed to form the trace; band-by-band cancellation is no longer guaranteed.

If −k equals k up to a reciprocal lattice vector, the two spaces coincide, so Tr Λ = −Tr Λ = 0. A nondegenerate band then has no moment, while members of a multiplet may have one. If the crystal has an inversion centre at τ, inversion maps the sphere onto itself, sends k to −k and commutes with r×∇, so ⟨L⟩(−k) = +⟨L⟩(k). Together with the reversal this gives zero at every k, per band or per multiplet.

**When it fails**

The proof needs C H_σ C = H_σ. A vector potential breaks this, since it enters as A·(−i∇). So can an orbital potential v = Σ |Y_lm⟩ v_mm′ ⟨Y_lm′| on one shell. Conjugating its kernel Y_lm(r̂) v_mm′ Y*_lm′(r̂′) gives (−1)^{m+m′} v*_mm′ Y_{l,−m}(r̂) Y*_{l,−m′}(r̂′), so invariance means

v_{−m,−m′} = (−1)^{m+m′} v*_mm′.

Real combinations of products of two L components satisfy this, because the two minus signs cancel. The potential λL_z violates it, since v_{−m,−m} = −v_mm; this is the form of the orbital-polarization correction.

In DFT+U the occupation matrix from one pair is n_mm′ = X_mm′(k) + X_mm′(−k), with X_mm′ = Σ_n f_n (a_m a*_m′ + N b_m b*_m′). If the input Hamiltonian is invariant, X_mm′(−k) = (−1)^{m+m′} X*_{−m,−m′}(k), and then n_{−m,−m′} = (−1)^{m+m′} n*_mm′. In the simplified rotationally invariant form v = U(½ − n), the potential inherits the condition, so a self-consistent cycle that starts invariant stays so. A start with an odd part in n puts an odd part in v, and the theorem then does not apply to that iteration, even without spin-orbit coupling. Whether the odd part survives to self-consistency or decays depends on the system and on U; the symmetry argument does not decide it.

Spin-orbit coupling ξ L·S has the spin-diagonal part λL_z with λ = +ξ/2 for up and −ξ/2 for down. Let M be L_z restricted to one shell, H = H₀ + λM, and S(λ) the occupied pair sum of ⟨M⟩ at fixed chemical potential and fixed V_σ. Conjugation maps (k, λ) to (−k, −λ), so ⟨M⟩(−k, λ) = −⟨M⟩(k, −λ) and S(λ) = ⟨M⟩(k, λ) − ⟨M⟩(k, −λ) is odd in λ. To first order δε_n = λM_nn and δψ_n = λ Σ_{n′≠n} ψ_n′ M_n′n/(ε_n − ε_n′), so at one k

δ Σ_n f_n M_nn = λ Σ_n f′(ε_n) M_nn² + 2λ Σ_n Σ_{n′≠n} f_n |M_nn′|²/(ε_n − ε_n′).

Writing the double sum as half of itself plus half with n and n′ exchanged, and adding −k,

S(λ) = λ Σ_{±k} Σ_{nn′} [(f_n − f_n′)/(ε_n − ε_n′)] |M_nn′|² + O(λ³),

with the bracket read as f′ when the energies coincide. Since f decreases with energy, no bracket is positive, and S has the sign opposite to λ. Two identical spin channels give S(ξ/2) + S(−ξ/2) = 0, and exchange-split channels have different S and need not cancel. The spin-flip part does not enter at first order in ξ: the first-order change involves products M_nn′ V_n′n, and M connects only equal spins.

**Worked example**

The model is a simple cubic cell with a = 6 bohr (Ω = 216 bohr³), sphere A at the origin and B at (0.45, 0.40, 0.35)a, which leaves no point symmetry. Both have R = 2 bohr and V = −V₀(1 − r²/R²)², with V = 0 outside. V₀ is 3.3 Ha (up) and 2.7 Ha (down) on A and 2.0 Ha on B. I take E_l = 0 for all l, l_max = 10, K_max = 4 bohr⁻¹ (234 functions), k = (0.1, 0.2, 0.3)·2π/a, and Fermi occupations with μ = 0.3 Ha and k_BT = 0.02 Ha.

The radial equation is solved by a power series u ∝ Σ c_n r^{l+2n}. On r^p the derivative and centrifugal terms give −½(p−l)(p+l+1) r^{p−2}, so with c₀ = 1

2n(2n+2l+1) c_n = 2[(−V₀−E) c_{n−1} + (2V₀/R²) c_{n−2} − (V₀/R⁴) c_{n−3}].

Differentiating this recurrence in E gives the series ẇ for the energy derivative of the unnormalized function w with c₀ = 1, and ẇ is not orthogonal to w. With ‖w‖² = ⟨w|w⟩, differentiating u = w/‖w‖ gives u̇ = ẇ/‖w‖ − u⟨u|ẇ⟩/‖w‖, so the component along u must be subtracted. For A, up, l = 1 it is −0.689 Ha⁻¹, and it lowers the squared norm from 0.632 to 0.632 − 0.689² = 0.157 Ha⁻². Gauss–Legendre quadrature supplies ‖w‖, this overlap and N_l. For A, up, l = 1: u(R) = 0.52098, u′(R) = −0.10360, u̇(R) = −0.39270, u̇′(R) = −0.88163, so W = −0.45931 − 0.04068 = −0.5000 = −2/R². Also N₀ = 0.58916 and N₁ = 0.15685 Ha⁻².

With q = K′ − K the interstitial overlap is the cell minus the spheres,

Θ(q) = δ_{q,0} − Σ_τ (4πR³/Ω) e^{iq·τ} j₁(qR)/(qR),

and the interstitial Hamiltonian is ½K·K′ Θ. A sphere adds Σ_lm (A*A′ + N_l B*B′) to O. For H, Green's theorem turns the gradient form into ⟨f|h g⟩ + ½R² f g′ at R, which gives E + ½R²uu′ for A*A′, EN + ½R²u̇u̇′ for B*B′, ½R²u̇u′ for B*A′, and 1 + ½R²uu̇′ for A*B′, equal to the previous one by W = −2/R². The problem Hc = εOc is diagonalized numerically and separately at k and −k, with the phase fixed by making c_{G=0} real and positive, so θ = 0.

The lowest energies are the same at both points: −0.636, −0.2591, 0.1600, 0.2177 Ha (up) and −0.552, −0.2544, 0.2052, 0.2712 Ha (down). For up band 3 in sphere A, l = 1, at k (b in Ha):

a₋₁ = 0.04611 + 0.18651i, b₋₁ = 0.00740 + 0.02997i
a₀ = −0.36408 + 0.35362i, b₀ = −0.05835 + 0.05657i
a₊₁ = −0.06909 + 0.14691i, b₊₁ = −0.01104 + 0.02357i

At −k the diagonalization gives a₋₁ = 0.06909 + 0.14691i, a₀ = −0.36408 − 0.35362i and a₊₁ = −0.04611 + 0.18651i. These are −a*₊₁(k), a*₀(k) and −a*₋₁(k), and the b follow the same pattern.

For L_z at k, |a₊₁|² = 0.004773 + 0.021583 = 0.026356 and |a₋₁|² = 0.002126 + 0.034786 = 0.036912, so the a part is −0.01056. The b part is 0.15685 × (0.000677 − 0.000953) = −0.00004. For L₊, s = √2 for both m = −1 and m = 0:

a*₀a₋₁ = (−0.01679 + 0.06595) + i(−0.06790 − 0.01631) = 0.0492 − 0.0842i
a*₊₁a₀ = (0.02515 + 0.05195) + i(−0.02443 + 0.05349) = 0.0771 + 0.0291i
√2 × (0.1263 − 0.0552i) = 0.1786 − 0.0780i

The b products are 0.001264 − 0.002167i and 0.001978 + 0.000751i, and √2 × 0.15685 × (0.003241 − 0.001417i) = 0.00072 − 0.00031i. The l = 1 moment is (0.1793, −0.0783, −0.0106)ħ. At −k, a*₀a₋₁ becomes a₀(k) × (−a*₊₁(k)) = −0.0771 − 0.0291i and the other product becomes −0.0492 + 0.0842i, so the two terms trade places and change sign.

The b part is small for a reason. With a spherical potential the exact radial function is u_l(ε) = u + (ε − E_l)u̇ + …, so b/a ≈ ε − E_l to first order. Here Re b₀/Re a₀ = 0.05835/0.36408 = 0.160, equal to ε − E_l = 0.160 Ha. The b part is then N₁(ε − E_l)² = 0.15685 × 0.0256 = 0.00402 of the a part, and 0.00402 × 0.1786 = 0.00072.

Adding l = 2, (0.00031, 0.00026, 0.00006), and l ≥ 3, (−0.00008, −0.00001, −0.00003), gives the band total. Moments at k in units of ħ, each reversed at −k:

up band 2, A: (−0.0020, 0.0017, −0.0005)
up band 3, A: (0.1795, −0.0781, −0.0106)
up band 4, A: (−0.2860, −0.0017, 0.1088)
down band 3, A: (0.1129, −0.0508, −0.0060)
down band 4, A: (−0.1738, 0.0195, 0.0550)
occupied up: A (−0.0700, 0.0743, −0.0276), B (0.0040, 0.0120, −0.0098)
occupied down: A (−0.0272, −0.0234, 0.0289), B (0.0066, 0.0136, −0.0151)

The occupied sums run over all bands with Fermi weights, including up band 5 with f = 0.846. The two spins have different moments at k and do not cancel each other; each cancels against its own −k partner, the largest pair sum over spins, spheres, l and the six lowest bands being 1.4×10⁻¹⁴ ħ, which is rounding error.

The lowest spin-up energy in this example is poor. Diagonalizing the same potential in 789 plane waves gives −0.8988, −0.2598, 0.1599, 0.2176 Ha for spin up, so the lowest LAPW band lies 0.26 Ha too high. It is 0.9 Ha from E_l, where N₀(ε − E_l)² = 0.589 × 0.899² = 0.48 is not small and the linearization fails. With E_l set to each band's energy, the four energies differ from the plane-wave ones by at most 3.1×10⁻⁵ Ha, and the moments by at most 1.7×10⁻⁴ ħ from those obtained by integrating ψ*(−i r×∇)ψ of the plane-wave states over the spheres on a Gauss–Legendre and uniform-azimuth grid. For band 3 that integral is (0.17975, −0.07815, −0.01057), and the E_l = 0 value 0.17953 of L_x is about 0.1% below it. In the E_l = 0 basis the badly described band has a moment of order 10⁻⁵ ħ. That size reflects the basis (plane waves give of order 10⁻⁷ ħ), but it reverses at −k like the others. Spin down was not compared with plane waves; its lowest band, at −0.552 Ha, is also far from E_l, so that energy should not be trusted either.

At Γ in this cell the six lowest up bands have moments in A at rounding level, below 10⁻¹² ħ. With B moved to (½, ½, ½)a, A is an inversion centre and the same holds at the general k. In that cell the lowest threefold level at Γ lies at 0.269 Ha, and diagonalizing L_z within it gives members with −0.564, 0 and +0.564 ħ in A. A pure l = 1, m = ±1 state would give ± its charge in the sphere; the l content of this triplet was not separated. The trace is zero, and occupying one outer member alone would leave a moment.

An orbital potential on the l = 1 shell of A adds Σ v_mm′ (A*_1m A′_1m′ + N₁B*_1m B′_1m′) to H. The even choice v = 0.05 Ha × (L_xL_y + L_yL_x + L_xL_z + L_zL_x) moves the occupied up moment of A at k to (−0.0756, 0.0783, −0.0312)ħ, and −k still gives the opposite. The odd choice ±(ξ/2)L_z with a constant ξ = 0.002 Ha (54.4 meV) gives l = 1 pair sums S = −0.00891 ħ (up) and +0.00273 ħ (down), from diagonalization and from the first-order sum alike at this number of digits. The signs are opposite to λ. The total −0.00891 + 0.00273 = −0.0062 ħ is the z component of the l = 1 moment in A, a contribution of +0.0062 μ_B to the z component of the orbital magnetic moment. The induced moment does not point along z: the cell has no point symmetry to forbid x and y pair sums, these also appear at first order in ξ (about +0.0006 and +0.0022 ħ for l = 1 in A, both spins), and sphere B acquires a small moment too. All of this belongs to this one pair of k points, not to a zone average.

Numbers in the example were calculated in double precision.
